# Absorption and the Mott point of a Hulthén-screened exciton: a numerical check

```python
# Result under test: the s-wave exciton in the Hulthen potential
#   V/E0 = -2 d/(exp(d r)-1),  d = 2/g,  r in exciton radii a, energy x in E0,
# has levels -(1/n-n/g)^2 for n^2<g, contact weights u'(0)^2=(4/n)(1/n^2-n^2/g^2),
# and a closed continuum enhancement S(k), k=sqrt(x). All of these follow from
# one digamma expression, whose imaginary part is the broadened spectrum.
# The loss of the last level (g=1) is compared with the Yukawa potential
#   V/E0 = -2 exp(-kappa r)/r, and an example is computed for a GaAs-like crystal.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import digamma, eval_genlaguerre, expit

pi = np.pi


def hulthen(g):
    d = 2 / g
    return lambda r: 2 * d / np.expm1(d * r)


def yukawa(kappa):
    return lambda r: 2 * np.exp(-kappa * r) / r


def binding(n, g):
    return (1 / n - n / g) ** 2 if n * n < g else 0.0


def contact_weight(n, g):
    return 4 / n * (1 / n**2 - n**2 / g**2) if n * n < g else 0.0


def enhancement(k, g):
    # written with decaying exponentials so that large k cannot overflow
    p = pi * g * k
    s = np.sqrt(complex(g - g * g * k * k / 4))
    cosine = (np.exp(2j * pi * s - p) + np.exp(-2j * pi * s - p)).real
    return 2 * pi / k * (1 - np.exp(-2 * p)) / (1 + np.exp(-2 * p) - cosine)


def spectrum(x, g, width):
    mu = np.sqrt(-(x + 1j * width)) * g / 2
    root = np.sqrt(mu * mu + g)
    m = -2 * mu / g - 2 * (digamma(1 + mu + root) + digamma(1 + mu - root))
    return m.imag


def diagonalize(attraction, size=40, scale=1.0):
    # Laguerre basis for -u'' - attraction*u = x*u with u(0)=0
    nodes, weights = np.polynomial.legendre.leggauss(400)
    length = (4 * size + 60) / scale
    r = (nodes + 1) * length / 2
    w = weights * length / 2
    y = scale * r
    f, df, slope = [], [], []
    for k in range(size):
        norm = np.sqrt(scale**3 / ((k + 1) * (k + 2)))
        lag = eval_genlaguerre(k, 2, y)
        low = eval_genlaguerre(k - 1, 3, y) if k > 0 else np.zeros_like(y)
        f.append(norm * r * np.exp(-y / 2) * lag)
        df.append(norm * np.exp(-y / 2) * (lag * (1 - y / 2) - y * low))
        slope.append(norm * (k + 1) * (k + 2) / 2)
    f, df, slope = np.array(f), np.array(df), np.array(slope)
    h = (df * w) @ df.T - (f * w * attraction(r)) @ f.T
    overlap = (f * w) @ f.T
    energy, vec = eigh(h, overlap)
    return energy, (slope @ vec) ** 2


def outward(k, attraction, r_end):
    # regular solution with u(0)=0, u'(0)=1, started from its series
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -(k * k + attraction(r)) * y[0]],
                    (r0, r_end), [r0 - r0**2, 1 - 2 * r0],
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


# Levels and contact weights against diagonalization
g_test = 6.5
energy, weight = diagonalize(hulthen(g_test))
for n in (1, 2):
    assert abs(energy[n - 1] + binding(n, g_test)) < 1e-6
    assert abs(weight[n - 1] / contact_weight(n, g_test) - 1) < 1e-4
assert energy[2] > 0  # no third level because 9 > g
diag_binding, diag_weight = -energy[0], weight[0]

# Continuum enhancement against outward integration: a free wave sin(kr)/k
# has k^2 u^2 + u'^2 = 1, so the inverse of this sum is the enhancement
worst = 0.0
for g in (0.6, 2.3, 6.5):
    for k in (0.2, 0.9, 2.0):
        u, du = outward(k, hulthen(g), 20 * g)
        direct = 1 / (k * k * u * u + du * du)
        worst = max(worst, abs(direct / enhancement(k, g) - 1))
assert worst < 1e-5
u, du = outward(0.0, hulthen(2.3), 46.0)
edge = pi**2 * 2.3 / np.sin(pi * np.sqrt(2.3)) ** 2
assert abs(1 / du**2 / edge - 1) < 1e-5
k = 0.01
u, du = outward(k, hulthen(1.0), 20.0)
assert abs(k * k / (k * k * u * u + du * du) / 4 - 1) < 0.01
k = 2.0
coulomb = 2 * pi / k / (1 - np.exp(-2 * pi / k))
assert abs(enhancement(k, 2000.0) / coulomb - 1) < 1e-3

# Digamma spectrum against the explicit sum over all states
for x in (-0.5, 0.0, 0.7):
    width = 0.1

    def integrand(k):
        return (2 * k * k * enhancement(k, g_test) * width / pi
                / ((k * k - x) ** 2 + width**2))
    total = sum(contact_weight(n, g_test) * width
                / ((x + binding(n, g_test)) ** 2 + width**2) for n in (1, 2))
    for lo, hi in ((1e-9, 0.5), (0.5, 1.5), (1.5, 6), (6, np.inf)):
        total += quad(integrand, lo, hi, limit=200)[0]
    assert abs(total / spectrum(x, g_test, width) - 1) < 1e-5

# Matching integral, thresholds and binding energies
kappa = 0.7
matched = hulthen(12 / (pi**2 * kappa))
area_h = quad(lambda r: r * matched(r), 1e-12, 100)[0]
area_y = quad(lambda r: r * yukawa(kappa)(r), 1e-12, 100)[0]
assert abs(area_h / area_y - 1) < 1e-6
near = 1e-4
short = hulthen(1 / kappa)(near) - yukawa(kappa)(near)
assert abs(short) < 1e-3
yukawa_threshold = brentq(
    lambda q: outward(0.0, yukawa(q), 40 / q)[1], 1.0, 1.4, xtol=1e-9)
hulthen_threshold = brentq(
    lambda g: outward(0.0, hulthen(g), 20 * g)[1], 0.7, 1.5, xtol=1e-9)
assert abs(hulthen_threshold - 1) < 1e-6
area_mott = 12 / pi**2
binding_rows = []
for q in (0.2, 0.5, 0.8, 1.0):
    exact = -diagonalize(yukawa(q))[0][0]
    smaller = -diagonalize(yukawa(q), size=30)[0][0]
    assert abs(exact - smaller) < 1e-5
    by_area, by_short = binding(1, area_mott / q), binding(1, 1 / q)
    assert by_short < exact < by_area
    binding_rows.append((q, exact, by_area, by_short))

# GaAs-like input, rough typical values
m_e, m_h, m_light = 0.067, 0.50, 0.08
eps, gap_eV, kane_eV, index = 12.9, 1.51, 25.0, 3.6
temperature, half_width_meV = 77.0, 0.5
meV = 1e-3 * sc.e
coupling = sc.e**2 / (sc.epsilon_0 * eps)


def exciton(reduced_mass):
    mass = reduced_mass * sc.m_e
    radius = 4 * pi * sc.hbar**2 / (mass * coupling)
    return radius, sc.hbar**2 / (2 * mass * radius**2)


m_r = 1 / (1 / m_e + 1 / m_h)
a, E0 = exciton(m_r)
t_grid = np.linspace(0, 12, 4001)


def fermi(eta):
    f = expit(eta - t_grid**2)
    step = t_grid[1]
    factor = 4 / np.sqrt(pi) * step
    return (factor * np.sum(t_grid**2 * f),
            factor * np.sum(t_grid**2 * f * (1 - f)))


for eta in (-3.0, 0.0, 1.5):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert abs(fermi(eta)[0] / reference - 1) < 1e-7
    slope = (fermi(eta + 1e-4)[0] - fermi(eta - 1e-4)[0]) / 2e-4
    assert abs(slope / fermi(eta)[1] - 1) < 1e-6


def plasma(density_cm3, T):
    # reduced chemical potentials and static inverse screening length
    n, kT = density_cm3 * 1e6, sc.k * T
    etas, response = [], 0.0
    for mass in (m_e, m_h):
        states = 2 * (mass * sc.m_e * kT / (2 * pi * sc.hbar**2)) ** 1.5
        eta = brentq(lambda y: fermi(y)[0] - n / states, -30, 60)
        etas.append(eta)
        response += states * fermi(eta)[1] / kT
    return etas[0], etas[1], np.sqrt(coupling * response)


debye = np.sqrt(2 * coupling * 1e12 * 1e6 / (sc.k * temperature))
assert abs(plasma(1e12, temperature)[2] / debye - 1) < 1e-3


def density_at(kappa_a, T, radius=a):
    return 10 ** brentq(
        lambda s: plasma(10**s, T)[2] * radius - kappa_a, 13, 19)


# Optical prefactor: oscillator area, valence sum and state counting
def golden_prefactor(omega):
    return pi * sc.e**2 / (index * sc.c * sc.epsilon_0 * sc.m_e**2 * omega)


omega0, damping = 1e15, 0.1
golden_area = golden_prefactor(omega0) * sc.m_e * sc.hbar * omega0 / 2


def oscillator(y):
    return y * (1 / (1 - y * y - 1j * damping * y)).imag


classical = quad(oscillator, 0, 2, points=[1])[0] + quad(oscillator, 2, np.inf)[0]
classical *= sc.hbar * sc.e**2 / (sc.epsilon_0 * sc.m_e * index * sc.c)
assert abs(classical / golden_area - 1) < 1e-6

levi = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, l], levi[i, l, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
spin_orbit = sum(np.kron(-1j * levi[i], pauli[i] / 2) for i in range(3))
projector = (spin_orbit + np.eye(6)) / 1.5
assert np.allclose(projector @ projector, projector)
direction = np.array([1.0, 2.0, -0.5])
direction /= np.linalg.norm(direction)
strength = 0.0
for spin in np.eye(2):
    v = np.kron(direction, spin)
    strength += (v @ projector @ v).real
assert abs(strength - 4 / 3) < 1e-12  # times m0*E_P/2 gives 2*m0*E_P/3

radius_count = 30.5
axis = np.arange(-31, 32) ** 2
points = np.sum(axis[:, None, None] + axis[None, :, None] + axis < radius_count**2)
counted = points / (2 * pi * radius_count) ** 3
integrated = quad(lambda x: spectrum(x, 1e-4, 1e-12), 0, 1)[0] / (4 * pi**2)
assert abs(counted / integrated - 1) < 0.01

# Filling identity
kT = sc.k * temperature
for ee, eh, me, mh in ((0.3, 0.1, -0.5, -2.0), (1.2, 0.2, 2.0, 0.4)):
    fe, fh = expit(me - ee), expit(mh - eh)
    bracket = (1 - fe) * (1 - fh) + fe * fh
    assert abs(1 - fe - fh - bracket * np.tanh((ee + eh - me - mh) / 2)) < 1e-12

# Smooth passage through the Mott point
width_x = half_width_meV * meV / E0
xs = np.linspace(-2, 4, 1201)
below, above = spectrum(xs, 1.001, width_x), spectrum(xs, 0.999, width_x)
smooth = np.max(abs(below - above)) / np.max(below)
assert smooth < 0.02


def absorption(detuning_meV, g, eta_sum):
    omega = (gap_eV * sc.e + detuning_meV * meV) / sc.hbar
    pair = spectrum(detuning_meV * meV / E0, g, width_x) / (4 * pi**2 * a**3 * E0)
    momentum = 2 * sc.m_e * kane_eV * sc.e / 3
    filling = np.tanh((detuning_meV * meV / kT - eta_sum) / 2)
    return golden_prefactor(omega) * momentum * pair * filling / 100


n_yuk = density_at(yukawa_threshold, temperature)
n_area = density_at(area_mott, temperature)
n_short = density_at(1.0, temperature)
print(f"Test g=6.5: 1s binding formula {binding(1, 6.5):.6f}, diag {diag_binding:.6f} E0")
print(f"Test g=6.5: 2s binding formula {binding(2, 6.5):.6f}, diag {-energy[1]:.6f} E0")
print(f"Test g=6.5: 1s weight formula {contact_weight(1, 6.5):.5f}, diag {diag_weight:.5f}")
print(f"Largest relative error of continuum factor: {worst:.1e}")
print(f"Hulthen threshold found by integration: g = {hulthen_threshold:.6f}")
print(f"Yukawa threshold: kappa a = {yukawa_threshold:.5f}")
print(f"g=1 with equal integral of r|V|: kappa a = {area_mott:.5f}")
print(f"Its excess over Yukawa: {100*(area_mott/yukawa_threshold-1):.2f} %")
print(f"g=1 with equal short-range constant: kappa a = {1.0:.5f}")
print(f"Its deficit from Yukawa: {100*(1-1/yukawa_threshold):.2f} %")
print(f"Integral of r|V|/E0 at threshold: Hulthen {pi**2/6:.4f}, Yukawa {2/yukawa_threshold:.4f} a^2")
for row in binding_rows:
    print("kappa a %.1f: binding Yukawa %.4f, equal-integral %.4f, short-range %.4f E0" % row)
print(f"Spectrum change from g=1.001 to 0.999: {100*smooth:.2f} % of peak")
print(f"Input masses: electron {m_e}, hole {m_h}, light hole {m_light} m0")
print(f"Input: eps {eps}, gap {gap_eV} eV, E_P {kane_eV} eV, index {index}")
print(f"Input: T {temperature} K, half-width {half_width_meV} meV")
print(f"Reduced mass {m_r:.4f} m0, E0 {E0/meV:.3f} meV, a {a*1e9:.2f} nm, kT {kT/meV:.3f} meV")
print(f"Mott density, Yukawa threshold: {n_yuk:.3e} cm^-3")
print(f"Mott density, equal-integral g=1: {n_area:.3e} cm^-3")
print(f"Mott density, short-range g=1: {n_short:.3e} cm^-3")
for n in (1e15, 1e16, n_area, 1e17):
    eta_e, eta_h, q = plasma(n, temperature)
    g = area_mott / (q * a)
    bound = binding(1, g) * E0 / meV
    total_eta = eta_e + eta_h
    values = [absorption(d, g, total_eta) for d in (-bound, 0.0, 5.0, 20.0)]
    print(f"n {n:.2e} cm^-3: kappa a {q*a:.3f}, g {g:.3f}, 1s binding {bound:.3f} meV")
    print(f"  1s weight {contact_weight(1, g):.3f}, pair chem. pot. {total_eta*kT/meV:.1f} meV")
    print("  alpha at 1s (or gap), gap, +5, +20 meV: "
          + ", ".join(f"{v:.0f}" for v in values) + " cm^-1")

# Size of effects left out of the model
eta_e, eta_h, q = plasma(n_area, temperature)
fe, fh = expit(eta_e), expit(eta_h)
plasmon = sc.hbar * np.sqrt(n_area * 1e6 * coupling / (m_r * sc.m_e))
mixed_mass = 1 / (1 / m_e + (1 / m_h + 1 / m_light) / 2)
a_mix, E_mix = exciton(mixed_mass)
n_mix = density_at(yukawa_threshold, temperature, a_mix)
n_room = density_at(yukawa_threshold, 300.0)
g_mid = area_mott / (plasma(1e16, temperature)[2] * a)
thermal_volume = (2 * pi * sc.hbar**2 / (m_r * sc.m_e * kT)) ** 1.5
saha = 1e22 * thermal_volume * np.exp(binding(1, g_mid) * E0 / kT)
n_clear = 10 ** brentq(lambda s: sum(plasma(10**s, temperature)[:2]), 15, 19)
print(f"At g=1: band-edge occupations electron {fe:.3f}, hole {fh:.3f}")
print(f"At g=1, gap: 1-fe-fh {1-fe-fh:.3f}, tanh factor {np.tanh(-(eta_e+eta_h)/2):.3f}")
print(f"At g=1: gap shrinkage estimate 2 E0 kappa a = {2*E0*q*a/meV:.1f} meV")
print(f"At g=1: plasmon energy {plasmon/meV:.2f} meV")
print(f"Mean inverse hole mass: E0 {E_mix/meV:.2f} meV, a {a_mix*1e9:.2f} nm")
print(f"Mean inverse hole mass: Yukawa Mott density {n_mix:.2e} cm^-3")
print(f"Saha bound/free pair ratio at 1e16 cm^-3 free pairs: {saha:.2f}")
print(f"Density where pair chemical potential reaches gap: {n_clear:.2e} cm^-3")
print(f"At 300 K: Yukawa Mott density {n_room:.2e} cm^-3, E0/kT {E0/(sc.k*300):.3f}")
print("no test failed")
```

It prints:

```
Test g=6.5: 1s binding formula 0.715976, diag 0.715976 E0
Test g=6.5: 2s binding formula 0.036982, diag 0.036982 E0
Test g=6.5: 1s weight formula 3.90533, diag 3.90533
Largest relative error of continuum factor: 4.5e-10
Hulthen threshold found by integration: g = 1.000000
Yukawa threshold: kappa a = 1.19061
g=1 with equal integral of r|V|: kappa a = 1.21585
Its excess over Yukawa: 2.12 %
g=1 with equal short-range constant: kappa a = 1.00000
Its deficit from Yukawa: 16.01 %
Integral of r|V|/E0 at threshold: Hulthen 1.6449, Yukawa 1.6798 a^2
kappa a 0.2: binding Yukawa 0.6536, equal-integral 0.6981, short-range 0.6400 E0
kappa a 0.5: binding Yukawa 0.2962, equal-integral 0.3466, short-range 0.2500 E0
kappa a 0.8: binding Yukawa 0.0894, equal-integral 0.1170, short-range 0.0400 E0
kappa a 1.0: binding Yukawa 0.0206, equal-integral 0.0315, short-range 0.0000 E0
Spectrum change from g=1.001 to 0.999: 0.64 % of peak
Input masses: electron 0.067, hole 0.5, light hole 0.08 m0
Input: eps 12.9, gap 1.51 eV, E_P 25.0 eV, index 3.6
Input: T 77.0 K, half-width 0.5 meV
Reduced mass 0.0591 m0, E0 4.831 meV, a 11.55 nm, kT 6.635 meV
Mott density, Yukawa threshold: 2.718e+16 cm^-3
Mott density, equal-integral g=1: 2.843e+16 cm^-3
Mott density, short-range g=1: 1.875e+16 cm^-3
n 1.00e+15 cm^-3: kappa a 0.237, g 5.126, 1s binding 3.130 meV
  1s weight 3.848, pair chem. pot. -73.5 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 86106, 13521, 14286, 14727 cm^-1
n 1.00e+16 cm^-3: kappa a 0.740, g 1.644, 1s binding 0.741 meV
  1s weight 2.520, pair chem. pot. -42.6 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 57962, 23409, 14441, 14484 cm^-1
n 2.84e+16 cm^-3: kappa a 1.216, g 1.000, 1s binding 0.000 meV
  1s weight 0.000, pair chem. pot. -27.9 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 20871, 20871, 14717, 14205 cm^-1
n 1.00e+17 cm^-3: kappa a 2.123, g 0.573, 1s binding 0.000 meV
  1s weight 0.000, pair chem. pot. -8.2 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 2102, 2102, 9086, 13034 cm^-1
At g=1: band-edge occupations electron 0.375, hole 0.024
At g=1, gap: 1-fe-fh 0.601, tanh factor 0.971
At g=1: gap shrinkage estimate 2 E0 kappa a = 11.7 meV
At g=1: plasmon energy 7.17 meV
Mean inverse hole mass: E0 3.69 meV, a 15.14 nm
Mean inverse hole mass: Yukawa Mott density 1.53e+16 cm^-3
Saha bound/free pair ratio at 1e16 cm^-3 free pairs: 0.48
Density where pair chemical potential reaches gap: 1.56e+17 cm^-3
At 300 K: Yukawa Mott density 1.02e+17 cm^-3, E0/kT 0.187
no test failed
```
